\section{The limit of a harmonic fit to thermal forces}

\subsection{Statement}

Let $u$ be the column of $n$ independent atomic displacements from fixed reference positions, with rigid translations removed. The potential energy is $V(u)$ and the force is $F=-\nabla V$. Configurations $u_s$, $s=1,\dots,M$, are drawn independently from a probability density $\rho(u)$, and $\langle\cdot\rangle$ denotes the average over $\rho$. A harmonic model $F\approx-Ku$ without a constant term is fitted by minimising
\begin{equation}
J_M(K)=\frac1M\sum_{s=1}^{M}\left|F(u_s)+Ku_s\right|^2 .
\end{equation}
Assume that $\langle|u|^2\rangle$ and $\langle|F|^2\rangle$ are finite and that $S=\langle uu^T\rangle$ is positive definite. By the law of large numbers the coefficients of the quadratic function $J_M$ converge to those of
\begin{equation}
J(K)=\left\langle|F+Ku|^2\right\rangle ,
\end{equation}
and the minimiser of $J_M$ converges to the minimiser $\Phi_{\rm eff}$ of $J$. The claim is
\begin{equation}
\Phi_{\rm eff}=-\langle Fu^T\rangle S^{-1}
=\begin{cases}
k_BT\,S^{-1}, & \rho\propto e^{-V/k_BT},\\[2pt]
\langle\nabla\nabla V\rangle, & \rho \text{ Gaussian with zero mean.}
\end{cases}
\label{eq:claim}
\end{equation}
The first case is classical canonical sampling with the same $V$ that supplies the forces. In the second case $S$ equals the covariance $C$ of
\begin{equation}
\rho(u)=\frac{\exp\left(-\tfrac12u^TC^{-1}u\right)}{\sqrt{(2\pi)^n\det C}} ,
\end{equation}
and $(\nabla\nabla V)_{ij}=\partial_i\partial_jV$. In one dimension, with
\begin{equation}
V=\tfrac12\Phi_2u^2+\tfrac1{24}\Phi_4u^4 ,\qquad \sigma^2=\langle u^2\rangle ,
\label{eq:quartic}
\end{equation}
Gaussian sampling gives $\Phi_{\rm eff}=\Phi_2+\tfrac12\Phi_4\sigma^2$.

\subsection{First derivation: stationarity and integration by parts}

Setting the derivative of $J$ with respect to each element of $K$ to zero gives
\begin{equation}
\frac{\partial J}{\partial K_{ij}}
=2\Big\langle\Big(F_i+\sum_lK_{il}u_l\Big)u_j\Big\rangle=0 ,
\end{equation}
or $\langle Fu^T\rangle+KS=0$. Since $S$ is invertible, $K=-\langle Fu^T\rangle S^{-1}$. The quadratic part of $J$ is $\operatorname{tr}(KSK^T)$, which is positive for $K\neq0$, so this stationary point is the unique minimum.

For canonical sampling, $\partial_i\rho=F_i\rho/k_BT$. Integration by parts, with vanishing boundary terms, yields
\begin{equation}
\langle F_iu_j\rangle=k_BT\int u_j\,\partial_i\rho\,du
=-k_BT\,\delta_{ij} .
\end{equation}
Hence $\Phi_{\rm eff}=k_BT\,S^{-1}$.

For Gaussian sampling, $\partial_k\rho=-(C^{-1}u)_k\rho$, and therefore $u_j\rho=-\sum_kC_{jk}\partial_k\rho$. The derivative now moves onto the force:
\begin{equation}
\langle F_iu_j\rangle
=-\sum_kC_{jk}\int F_i\,\partial_k\rho\,du
=\sum_kC_{jk}\langle\partial_kF_i\rangle
=-\sum_k\langle\partial_i\partial_kV\rangle C_{kj} .
\end{equation}
The last step uses the symmetry of $C$. Multiplication by $-C^{-1}$ from the right gives $\Phi_{\rm eff}=\langle\nabla\nabla V\rangle$. For the quartic potential, $V''=\Phi_2+\tfrac12\Phi_4u^2$, whose average is $\Phi_2+\tfrac12\Phi_4\sigma^2$.

\subsection{Second derivation: square, scaling and generating function}

Write $B=\langle Fu^T\rangle$. Expanding $J$ and completing the square gives
\begin{align}
J(K)&=\langle|F|^2\rangle+2\operatorname{tr}(KB^T)+\operatorname{tr}(KSK^T)\nonumber\\
&=\langle|F|^2\rangle-\operatorname{tr}(BS^{-1}B^T)
+\operatorname{tr}\left[(K+BS^{-1})S(K+BS^{-1})^T\right].
\label{eq:square}
\end{align}
The last trace is non-negative and vanishes if and only if $K=-BS^{-1}$. This is the minimiser, found without differentiating $J$.

For canonical sampling, let $Z=\int e^{-V(u)/k_BT}du$. Replace $u$ by $(I+\varepsilon A)u$, where $A$ is any constant matrix and $|\varepsilon|$ is small enough for $I+\varepsilon A$ to have a positive determinant:
\begin{equation}
Z=\det(I+\varepsilon A)\int e^{-V((I+\varepsilon A)u)/k_BT}\,du .
\end{equation}
The left side does not depend on $\varepsilon$. Differentiating at $\varepsilon=0$ and dividing by $Z$ gives
\begin{equation}
0=\operatorname{tr}A+\frac{\langle F^TAu\rangle}{k_BT}
=\sum_{ij}A_{ij}\left(\delta_{ij}+\frac{B_{ij}}{k_BT}\right).
\end{equation}
Because $A$ is arbitrary, $B=-k_BT\,I$, and $\Phi_{\rm eff}=k_BT\,S^{-1}$ follows.

For Gaussian sampling, start from the moment generating function
\begin{equation}
G(\kappa)=\langle e^{\kappa^Tu}\rangle=e^{\kappa^TC\kappa/2} ,\qquad
\langle u_je^{\kappa^Tu}\rangle=\frac{\partial G}{\partial\kappa_j}=(C\kappa)_jG .
\end{equation}
Consider the generating potential $V_\kappa=e^{\kappa^Tu}$ in arbitrary energy units. Its force is $-\kappa e^{\kappa^Tu}$ and its second-derivative matrix is $\kappa\kappa^Te^{\kappa^Tu}$. Consequently
\begin{equation}
-\langle Fu^T\rangle=\kappa(C\kappa)^TG=\kappa\kappa^TC\,G
=\langle\nabla\nabla V_\kappa\rangle C .
\end{equation}
Expand both sides in powers of the components of $\kappa$. The coefficient of $\prod_i\kappa_i^{n_i}$ is the same identity for the potential $\prod_iu_i^{n_i}/n_i!$. By linearity, $-\langle Fu^T\rangle=\langle\nabla\nabla V\rangle C$ for every polynomial $V$, and multiplication by $C^{-1}$ gives the second case of Eq.~\eqref{eq:claim}.

For the quartic potential the moments $\langle u^2\rangle=\sigma^2$ and $\langle u^4\rangle=3\sigma^4$, read from $G$, give
\begin{equation}
\Phi_{\rm eff}=\frac{\Phi_2\sigma^2+\tfrac16\Phi_4\,(3\sigma^4)}{\sigma^2}
=\Phi_2+\tfrac12\Phi_4\sigma^2 .
\end{equation}
With $\langle u^6\rangle=15\sigma^6$, Eq.~\eqref{eq:square} also supplies the remaining misfit:
\begin{equation}
J(K)=\sigma^2\left(K-\Phi_2-\tfrac12\Phi_4\sigma^2\right)^2+\tfrac16\Phi_4^2\sigma^6 .
\label{eq:misfit}
\end{equation}
More configurations bring $K$ to its limit, but for $\Phi_4\neq0$ they do not bring the misfit to zero.

\subsection{What each route assumes}

Both routes use the moment conditions and the positive definite $S$ of the statement. They differ in what they require of $V$.

\begin{itemize}
\item \textbf{First route, canonical case.} $V$ is continuously differentiable, $\rho$ is normalisable, and the boundary terms containing $u_j\rho$ vanish at infinity.
\item \textbf{First route, Gaussian case.} $V$ is twice continuously differentiable, its second derivatives have finite Gaussian averages, and $F_i\rho$ vanishes at infinity. $V$ need not be a polynomial.
\item \textbf{Second route, canonical case.} $Z$ is finite, $V$ is continuously differentiable, and the scaled integral may be differentiated under the integral sign.
\item \textbf{Second route, Gaussian case.} $V$ is a polynomial of any finite degree. The expansion in $\kappa$ may be averaged term by term because $\langle e^{|\kappa||u|}\rangle$ is finite for a Gaussian.
\end{itemize}

Neither route expands in the strength of the anharmonicity. In the Gaussian case neither requires $C$ to be related to $V$. For $\Phi_4<0$ in Eq.~\eqref{eq:quartic} the canonical integral diverges, whereas the Gaussian result remains valid. Both limits in Eq.~\eqref{eq:claim} are symmetric matrices, so imposing $K=K^T$ on the fit leaves its limit unchanged.

\subsection{Quantum Gaussian sampling of a hydrogen coordinate}

Take one coordinate of a hydrogen atom, of mass $m=$ 1.008 amu, in a model gate oxide whose other atoms are held fixed. The potential is Eq.~\eqref{eq:quartic} with assumed parameters $\Phi_2=$ 2 eV/\AA$^2$ and $\Phi_4=$ 60 eV/\AA$^4$, and the temperature is 300 K. Configurations are drawn from the position density of a quantum harmonic oscillator with force constant $K$ in thermal equilibrium. By Bloch's theorem for the oscillator this density is Gaussian, with zero mean and variance
\begin{equation}
\sigma^2(K)=\frac{\hbar}{2\sqrt{mK}}\coth\left(\frac{\hbar}{2k_BT}\sqrt{\frac Km}\right).
\end{equation}
Let the sampling oscillator have the force constant that the fit returns:
\begin{equation}
K=\Phi_2+\tfrac12\Phi_4\,\sigma^2(K) .
\end{equation}
For $\Phi_4>0$ the right side decreases with $K$, diverges as $K\to0$ and tends to $\Phi_2$ as $K\to\infty$, so there is one positive solution. In the model it is $K=$ 2.62 eV/\AA$^2$, with $\sigma=$ 0.144 \AA. The quantum $\hbar\sqrt{K/m}$ is 104 meV, against 91.1 meV for $\Phi_2$ alone. By Eq.~\eqref{eq:misfit} the root-mean-square force misfit is $\Phi_4\sigma^3/\sqrt6=$ 0.0725 eV/\AA.

The canonical expression must not be applied to these quantum samples. With $z=\hbar\sqrt{K/m}/(2k_BT)$ it would give
\begin{equation}
\frac{k_BT}{\sigma^2}=K\,\frac{\tanh z}{z}<K ,
\end{equation}
which is 1.25 eV/\AA$^2$ here. Classical canonical sampling of the same quartic potential has a different variance, and its fit converges to $k_BT/\langle u^2\rangle=$ 2.31 eV/\AA$^2$. The forces come from one potential in both fits; the limits differ because the sampling densities differ.